# High-spin condition for neutral interstitial chromium in silicon: a numerical check

```python
"""
Spin of neutral interstitial chromium in silicon, six electrons in a d shell.
Result under test: with t2 below e by delta, equal direct repulsion for all
pairs and exchange gain J per parallel-spin pair, the S=2 determinant
(t2^4 e^2) lies below the S=0 determinant (t2^6) exactly when delta < 2 J.
B, C: Racah parameters; zeta: spin-orbit constant; energies in eV.
The many-electron operators are built on all 210 determinants, so the pair
rule is checked against second quantization, and the real d shell is solved.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- inputs (rough round values) ----------
B, C = 0.08, 0.35
delta = 0.80
zeta = 0.03
t2_split = 0.05            # lowering of one t2 orbital by a distortion
temperature = 300.0        # K
donor_depth = 0.20         # eV below the conduction band
electron_density = 1e17    # cm^-3
dos_mass = 1.1             # conduction-band density-of-states mass / m_e

# ---------- many-electron operators ----------
# orbitals 0,1,2 = t2 (xy, yz, zx); 3,4 = e (z2, x2-y2); +5 for spin down
dets = [sum(1 << k for k in c) for c in combinations(range(10), 6)]
index = {d: i for i, d in enumerate(dets)}
nd = len(dets)
X = np.zeros((10, 10, nd, nd))     # X[P,Q] = create P, annihilate Q
for d in dets:
    for Q in range(10):
        if not d >> Q & 1:
            continue
        s1 = (-1) ** bin(d & ((1 << Q) - 1)).count("1")
        d1 = d ^ (1 << Q)
        for P in range(10):
            if d1 >> P & 1:
                continue
            s2 = (-1) ** bin(d1 & ((1 << P) - 1)).count("1")
            X[P, Q, index[d1 | (1 << P)], index[d]] = s1 * s2
E = X[:5, :5] + X[5:, 5:]
occ = np.array([[d >> k & 1 for k in range(10)] for d in dets])
n_up, n_dn = occ[:, :5].sum(1), occ[:, 5:].sum(1)
n_e = occ[:, [3, 4, 8, 9]].sum(1)
sz = (n_up - n_dn) / 2
s_plus = sum(X[p, p + 5] for p in range(5))
S2 = s_plus.T @ s_plus + np.diag(sz * (sz + 1))


def two_body(v):
    """Repulsion operator from integrals v[p,q,r,s] = (pq|rs)."""
    G = np.tensordot(v, E, axes=([2, 3], [0, 1]))
    H = sum(E[p, q] @ G[p, q] for p in range(5) for q in range(5))
    H = H - np.tensordot(np.einsum("pqqs->ps", v), E, axes=([0, 1], [0, 1]))
    return H / 2


def det(up, down):
    return index[sum(1 << p for p in up) + sum(1 << (p + 5) for p in down)]


high = det([0, 1, 2, 3, 4], [0])
middle = det([0, 1, 2, 3], [0, 1])
low = det([0, 1, 2], [0, 1, 2])
for state, spin in ((high, 2), (middle, 1), (low, 0)):
    target = np.zeros(nd)
    target[state] = spin * (spin + 1)
    assert np.allclose(S2[:, state], target, atol=1e-12)

# ---------- Coulomb integrals of real d orbitals by quadrature ----------
r2, r6 = np.sqrt(2), np.sqrt(6)
M = np.zeros((5, 3, 3))
for k, (a, b) in enumerate(((0, 1), (1, 2), (2, 0))):
    M[k, a, b] = M[k, b, a] = 1 / r2
M[3] = np.diag([-1, -1, 2]) / r6
M[4] = np.diag([1, -1, 0]) / r2
ct, wt = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
T, F = np.meshgrid(ct, phi, indexing="ij")
st = np.sqrt(1 - T**2)
points = np.stack([st * np.cos(F), st * np.sin(F), T], -1).reshape(-1, 3)
weights = np.repeat(wt, 16) * 2 * np.pi / 16
orb = np.sqrt(15 / (8 * np.pi)) * np.einsum("gi,kij,gj->kg", points, M, points)
assert np.allclose((orb * weights) @ orb.T, np.eye(5), atol=1e-12)
F4 = 63 * C / 5
F2 = 49 * B + 7 * C
cosg = points @ points.T
kernel = F2 * (3 * cosg**2 - 1) / 2
kernel += F4 * (35 * cosg**4 - 30 * cosg**2 + 3) / 8
rho = (orb[:, None] * orb[None] * weights).reshape(25, -1)
v_real = (rho @ kernel @ rho.T).reshape(5, 5, 5, 5)   # F0 is a constant shift
J_pairs = np.array([v_real[p, q, p, q] for p, q in combinations(range(5), 2)])
J = J_pairs.mean()
assert abs(J - (2.5 * B + C)) < 1e-10

# ---------- equal-pair model ----------


def model_integrals(U, exchange, g=1.0):
    weight = np.array([1, 1, 1, g, g])
    v = np.zeros((5, 5, 5, 5))
    for p in range(5):
        for q in range(5):
            v[p, p, q, q] = U
    for p in range(5):
        for q in range(5):
            if p != q:
                v[p, q, p, q] = v[p, q, q, p] = exchange * weight[p] * weight[q]
    return v


pairs = (n_up * (n_up - 1) + n_dn * (n_dn - 1)) // 2
U_test = 3.7
diag_test = np.diag(two_body(model_integrals(U_test, J)))
assert np.allclose(diag_test, 15 * U_test - J * pairs, atol=1e-10)
diag_model = np.diag(two_body(model_integrals(0.0, J)))


def best(spin, d):
    """Lowest determinant energy with spin projection equal to spin."""
    return (diag_model + d * n_e)[sz == spin].min()


limit = brentq(lambda d: best(0, d) - best(2, d), 0.01, 5)
assert abs(limit - 2 * J) < 1e-9
for d in np.linspace(0.01, 4, 200):
    assert best(1, d) > min(best(0, d), best(2, d)) + 1e-6
    assert (best(2, d) < best(0, d)) == (d < 2 * J)
inverted_20 = brentq(lambda d: best(0, -d) - best(2, -d), 0.01, 9)
inverted_21 = brentq(lambda d: best(1, -d) - best(2, -d), 0.01, 9)
assert abs(inverted_20 - 4 * J) < 1e-9 and abs(inverted_21 - 3 * J) < 1e-9
e_model = diag_model + delta * n_e
gap0 = e_model[low] - e_model[high]
gap1 = e_model[middle] - e_model[high]
assert abs(gap0 - (4 * J - 2 * delta)) < 1e-10 and gap0 > 0


def gap_with_weight(g):
    e = np.diag(two_body(model_integrals(0.0, J, g))) + delta * n_e
    return e[low] - e[high]


g_limit = brentq(gap_with_weight, 0.3, 1.0)
assert abs(g_limit**2 + 6 * g_limit - 3 - 2 * delta / J) < 1e-8

# ---------- real d shell ----------
H_real = two_body(v_real)
diag_real = np.diag(H_real)


def exchange_sum(i):
    total = 0.0
    for a, b in combinations(np.flatnonzero(occ[i]), 2):
        if a // 5 == b // 5:
            total += v_real[a % 5, b % 5, a % 5, b % 5]
    return total


exchange_gain = exchange_sum(high) - exchange_sum(low)
total_gain = diag_real[low] - diag_real[high]
direct_gain = total_gain - exchange_gain
assert abs(exchange_gain - (7 * B + 4 * C)) < 1e-9
assert abs(direct_gain - (-2 * B + 4 * C)) < 1e-9
det_limit = total_gain / 2


def lowest(spin, d, split=0.0):
    """Lowest eigenvalue of given total spin, all configurations mixed."""
    h = np.array([-split, split / 2, split / 2, d, d])
    H = H_real + np.diag((occ[:, :5] + occ[:, 5:]) @ h)
    Q = S2 - spin * (spin + 1) * np.eye(nd)
    return np.linalg.eigvalsh(H + 50 * Q @ Q)[0]


assert abs(lowest(2, delta) - diag_real[high] - 2 * delta) < 1e-8
full_limit = brentq(lambda d: lowest(0, d) - lowest(2, d), 0.5, 3, xtol=1e-8)
assert 2 * J < full_limit < det_limit
assert lowest(1, full_limit) > lowest(2, full_limit) + 1e-3
full_gap0 = lowest(0, delta) - lowest(2, delta)
full_gap1 = lowest(1, delta) - lowest(2, delta)
assert full_gap0 > 0 and full_gap1 > 0
split_gap0 = lowest(0, delta, t2_split) - lowest(2, delta, t2_split)
split_gain = split_gap0 - full_gap0
assert abs(split_gain - t2_split) < 0.01   # remainder is second order

# ---------- spin-orbit coupling ----------
eps = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[a, b, c], eps[a, c, b] = 1, -1
L = np.array([[[1j * np.trace(M[a] @ (-eps[k] @ M[b] + M[b] @ eps[k]))
                for b in range(5)] for a in range(5)] for k in range(3)])
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(sum(l @ l for l in L), 6 * np.eye(5))
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ls = sum(np.kron(pauli[k] / 2, L[k]) for k in range(3))
LS = np.tensordot(ls, X, axes=([0, 1], [0, 1]))


def ground_levels(z):
    H = H_real + np.diag(delta * n_e) + z * LS
    e = np.linalg.eigvalsh(H)[:15]
    return e - e[0]


tiny = zeta / 100
assert abs(ground_levels(tiny)[-1] / (1.25 * tiny) - 1) < 0.01
levels = ground_levels(zeta)
assert levels[2] < 1e-8 and levels[3] > 1e-3

# ---------- temperature and charge state ----------
kT = const.k * temperature / const.e
weight_low = np.exp(-gap0 / kT) / np.exp(-levels / kT).sum()
Nc = 2 * (2 * np.pi * dos_mass * const.m_e * const.k * temperature
          / const.h**2) ** 1.5 * 1e-6
fermi_depth = kT * np.log(Nc / electron_density)
Z_neutral = np.exp(-levels / kT).sum()
ratio = Z_neutral / 6 * np.exp((donor_depth - fermi_depth) / kT)
neutral_share = ratio / (1 + ratio)

# ---------- output ----------
print(f"Racah B, C: {B:.2f}, {C:.2f} eV")
print(f"mean pair exchange J: {J:.3f} eV")
print(f"smallest, largest pair exchange: {J_pairs.min():.3f}, {J_pairs.max():.3f} eV")
print(f"crystal-field splitting delta: {delta:.2f} eV")
print(f"number of determinants: {nd}")
for name, i in (("S=2", high), ("S=1", middle), ("S=0", low)):
    print(f"{name}: up {n_up[i]}, down {n_dn[i]}, parallel pairs {pairs[i]}, "
          f"e electrons {n_e[i]}")
    print(f"{name}: field {delta*n_e[i]:.3f}, exchange {diag_model[i]:.3f}, "
          f"sum {e_model[i]:.3f} eV")
print(f"equal-pair limit of delta (2J): {limit:.3f} eV")
print(f"E(S=0)-E(S=2), equal pairs: {gap0:.3f} eV = {gap0*const.e*1e20:.3f}e-20 J")
print(f"E(S=1)-E(S=2), equal pairs: {gap1:.3f} eV")
print(f"delta/(2J): {delta/limit:.3f}")
print(f"e below t2: limit S=2 against S=0: {inverted_20:.3f} eV")
print(f"e below t2: limit S=2 against S=1: {inverted_21:.3f} eV")
print(f"relative e weight g at which equal-pair gap closes: {g_limit:.3f}")
print(f"real shell: exchange gain of S=2: {exchange_gain:.3f} eV")
print(f"real shell: direct gain of S=2: {direct_gain:.3f} eV")
print(f"real shell: determinant limit of delta: {det_limit:.3f} eV")
print(f"real shell: limit with configuration mixing: {full_limit:.3f} eV")
print(f"same limit divided by J: {full_limit/J:.3f}")
print(f"real shell, mixed: E(S=0)-E(S=2): {full_gap0:.3f} eV")
print(f"real shell, mixed: E(S=1)-E(S=2): {full_gap1:.3f} eV")
print(f"t2 orbital lowered by {t2_split:.3f} eV: S=2 gains {split_gain:.4f} eV")
print(f"spin-orbit constant: {zeta:.3f} eV")
print(f"spin-orbit spread of the 15 ground levels: {levels[-1]:.4f} eV")
print(f"temperature: {temperature:.0f} K, kT: {kT:.5f} eV")
print(f"thermal weight of S=0, equal-pair gap: {weight_low:.1e}")
print(f"rough donor level below conduction band: {donor_depth:.2f} eV")
print(f"density-of-states mass: {dos_mass:.1f} m_e, Nc: {Nc:.2e} cm^-3")
print(f"electron density: {electron_density:.0e} cm^-3")
print(f"Fermi level below conduction band: {fermi_depth:.3f} eV")
print(f"neutral share of chromium: {neutral_share:.3f}")
print("all good")
```

Output:

```
Racah B, C: 0.08, 0.35 eV
mean pair exchange J: 0.550 eV
smallest, largest pair exchange: 0.350, 0.670 eV
crystal-field splitting delta: 0.80 eV
number of determinants: 210
S=2: up 5, down 1, parallel pairs 10, e electrons 2
S=2: field 1.600, exchange -5.500, sum -3.900 eV
S=1: up 4, down 2, parallel pairs 7, e electrons 1
S=1: field 0.800, exchange -3.850, sum -3.050 eV
S=0: up 3, down 3, parallel pairs 6, e electrons 0
S=0: field 0.000, exchange -3.300, sum -3.300 eV
equal-pair limit of delta (2J): 1.100 eV
E(S=0)-E(S=2), equal pairs: 0.600 eV = 9.613e-20 J
E(S=1)-E(S=2), equal pairs: 0.850 eV
delta/(2J): 0.727
e below t2: limit S=2 against S=0: 2.200 eV
e below t2: limit S=2 against S=1: 1.650 eV
relative e weight g at which equal-pair gap closes: 0.861
real shell: exchange gain of S=2: 1.960 eV
real shell: direct gain of S=2: 1.240 eV
real shell: determinant limit of delta: 1.600 eV
real shell: limit with configuration mixing: 1.475 eV
same limit divided by J: 2.681
real shell, mixed: E(S=0)-E(S=2): 1.279 eV
real shell, mixed: E(S=1)-E(S=2): 1.143 eV
t2 orbital lowered by 0.050 eV: S=2 gains 0.0499 eV
spin-orbit constant: 0.030 eV
spin-orbit spread of the 15 ground levels: 0.0375 eV
temperature: 300 K, kT: 0.02585 eV
thermal weight of S=0, equal-pair gap: 1.1e-11
rough donor level below conduction band: 0.20 eV
density-of-states mass: 1.1 m_e, Nc: 2.90e+19 cm^-3
electron density: 1e+17 cm^-3
Fermi level below conduction band: 0.147 eV
neutral share of chromium: 0.909
all good
```
